# From incoherent source points to the Hopkins integral and its transmission cross coefficient: a numerical check

```python
"""Partially coherent imaging: source-point sum against the Hopkins integral.

Result under test:
  I(x) = sum_s S(s) |E_s(x)|^2
       = int int T(f1,f2) M(f1) conj(M(f2)) exp(2 pi i (f1-f2) x) df1 df2,
  T(f1,f2) = int S(s) P(f1+s) conj(P(f2+s)) ds.
S: source weight (total 1), P: pupil, M: mask spectrum, E_s: coherent image
field of source point s, T: transmission cross coefficient.
Frequencies are in NA/wavelength, lengths in wavelength/NA unless in nm.
Intensities are relative to the clear field.
"""
import numpy as np

# ---------- one-dimensional test system: aberrated pupil, uneven source ----
points = np.array([-0.5, -0.2, 0.1, 0.3, 0.6])
weights = np.array([0.10, 0.30, 0.20, 0.15, 0.25])
apertures = [(-0.7, -0.1, 1.0), (0.2, 0.9, 0.6j)]   # left, right, amplitude


def pupil_1d(f):
    return np.where(np.abs(f) <= 1, np.exp(1j * (1.2 * f**2 + 0.8 * f**3)), 0)


nodes, node_weights = np.polynomial.legendre.leggauss(80)


def spread_function(u):
    """Coherent point-spread function by Gauss quadrature over the pupil."""
    kernel = np.exp(2j * np.pi * np.multiply.outer(u, nodes))
    return kernel @ (node_weights * pupil_1d(nodes))


x_test = np.linspace(-1.0, 1.0, 9)
fields = np.zeros((len(points), len(x_test)), complex)
for left, right, amplitude in apertures:
    xm = 0.5 * (left + right) + 0.5 * (right - left) * nodes
    wm = 0.5 * (right - left) * node_weights
    spread = spread_function(x_test[:, None] - xm[None, :])
    for j, s in enumerate(points):
        fields[j] += spread @ (wm * amplitude * np.exp(2j * np.pi * s * xm))
image_abbe = weights @ np.abs(fields)**2
peak = image_abbe.max()

# Hopkins double integral; cell borders coincide with all shifted pupil edges
df = 0.002
freq = -1.6 + df * (np.arange(1600) + 0.5)
spectrum = np.zeros(len(freq), complex)
for left, right, amplitude in apertures:
    spectrum += amplitude * (np.exp(-2j * np.pi * freq * left)
                             - np.exp(-2j * np.pi * freq * right)) / (2j * np.pi * freq)
shifted = pupil_1d(freq[None, :] + points[:, None])
tcc = (shifted.T * weights) @ shifted.conj()
image_hopkins = []
for x in x_test:
    v = spectrum * np.exp(2j * np.pi * freq * x) * df
    image_hopkins.append(v @ tcc @ v.conj())
image_hopkins = np.array(image_hopkins)
error_1d = np.max(np.abs(image_hopkins - image_abbe)) / peak
assert error_1d < 1e-4      # midpoint rule error of the frequency integral

# Incoherence: average over independent random phases of the source points
rng = np.random.default_rng(7)
n_random = 40000
phases = np.exp(2j * np.pi * rng.random((n_random, len(points))))
averaged = np.mean(np.abs((phases * np.sqrt(weights)) @ fields)**2, axis=0)
error_random = np.max(np.abs(averaged - image_abbe)) / peak
assert error_random < 0.03  # statistical error of a finite sample
fixed_phase = np.abs(np.sqrt(weights) @ fields)**2
error_fixed = np.max(np.abs(fixed_phase - image_abbe)) / peak
assert error_fixed > 0.1

# Uniqueness: recover a complex T from intensities of two-wave masks
# (for s = -0.5, fb + s lies exactly on the pupil edge, which counts as open)
fa, fb = 0.3, -0.5
recovered = 0
for k in range(4):
    wave = pupil_1d(fa + points) + 1j**k * pupil_1d(fb + points)
    recovered += 1j**k * (weights @ np.abs(wave)**2) / 4
direct = weights @ (pupil_1d(fa + points) * pupil_1d(fb + points).conj())
assert abs(recovered - direct) < 1e-12 and abs(direct.imag) > 1e-3

# ---------- worked example: equal lines and spaces, disc source ------------
wavelength, na, sigma, pitch = 193.0, 0.85, 0.6, 320.0
g = wavelength / (na * pitch)
assert g**2 + sigma**2 < 1 and g + sigma > 1 and 3 * g - sigma > 1


def disc_source(n):
    """Equal-weight points, n rings of equal area with n angles each."""
    r = sigma * np.sqrt((np.arange(n) + 0.5) / n)
    a = 2 * np.pi * (np.arange(n) + 0.5) / n
    return np.outer(r, np.cos(a)).ravel(), np.outer(r, np.sin(a)).ravel()


def source_sum(theta, frequency, sx, sy, orders):
    """Mean intensity over source points; orders maps n to its amplitude."""
    field = np.zeros((len(theta), len(sx)), complex)
    for n, amplitude in orders.items():
        passed = (sx + n * frequency)**2 + sy**2 <= 1
        field += np.exp(1j * n * theta)[:, None] * (amplitude * passed)[None, :]
    return np.mean(np.abs(field)**2, axis=1)


def grating_order(n):
    """Fourier coefficient by quadrature over the clear half of the period."""
    return 0.25 * np.sum(node_weights * np.exp(-2j * np.pi * n * nodes / 4))


sx, sy = disc_source(700)
thin_orders = {n: grating_order(n) for n in range(-5, 6)}
x_nm = np.linspace(0, pitch / 2, 5)
theta = 2 * np.pi * x_nm / pitch
grating_abbe = source_sum(theta, g, sx, sy, thin_orders)

# Closed form from the overlap area of the source disc and a displaced pupil
overlap = (sigma**2 * np.arccos((g**2 + sigma**2 - 1) / (2 * g * sigma))
           + np.arccos((g**2 + 1 - sigma**2) / (2 * g))
           - 0.5 * np.sqrt((1 + sigma - g) * (g + sigma - 1)
                           * (g - sigma + 1) * (g + sigma + 1)))
tau = overlap / (np.pi * sigma**2)


def closed_image(angle):
    return (0.25 + 2 * tau / np.pi**2 + 2 * tau / np.pi * np.cos(angle)
            + 2 * (2 * tau - 1) / np.pi**2 * np.cos(2 * angle))


grating_hopkins = closed_image(theta)
error_grating = np.max(np.abs(grating_abbe - grating_hopkins))
assert error_grating < 3e-4   # source grid resolves pupil edges to this level

plus = (sx + g)**2 + sy**2 <= 1
minus = (sx - g)**2 + sy**2 <= 1
three_beam = np.mean(plus & minus)
two_beam = np.mean(plus & ~minus)
assert abs(np.mean(plus) - tau) < 3e-4
assert abs(three_beam - (2 * tau - 1)) < 3e-4
assert abs(two_beam - (1 - tau)) < 3e-4
assert not np.any(~plus & ~minus)

matrix = np.array([[tau, tau, 2 * tau - 1], [tau, 1, tau], [2 * tau - 1, tau, tau]])
eigenvalues = np.linalg.eigvalsh(matrix)
assert eigenvalues.min() > 0

fine = closed_image(np.linspace(0, np.pi, 2001))
assert np.argmax(fine) == 0 and np.argmin(fine) == 2000
contrast = (fine[0] - fine[-1]) / (fine[0] + fine[-1])
coherent = source_sum(theta, g, np.zeros(1), np.zeros(1), thin_orders)

# Modulation disappears when the grating frequency exceeds 1 + sigma
cutoff_pitch = wavelength / (na * (1 + sigma))
ends = np.array([0.0, np.pi])
below = np.ptp(source_sum(ends, 1 + sigma - 0.05, sx, sy, thin_orders))
above = np.ptp(source_sum(ends, 1 + sigma + 0.02, sx, sy, thin_orders))
assert below > 1e-4 and above < 1e-12

# Angle-dependent diffraction: two equal thin gratings separated by a gap,
# joined by free propagation (evanescent waves included, reflections left out).
# Mask angles are those of unit magnification; at 4x reduction they are much
# smaller, and the error of the normal-incidence spectrum is only about 0.002
gap = 200.0


def two_screen_orders(px, py):
    result = {n: 0 for n in range(-3, 4)}
    for k in range(-15, 16):
        kz = np.sqrt(1 - na**2 * ((px + k * g)**2 + py**2) + 0j)
        travelled = grating_order(k) * np.exp(2j * np.pi * gap / wavelength * kz)
        for n in result:
            result[n] = result[n] + grating_order(n - k) * travelled
    return result


cx, cy = disc_source(150)
theta_full = np.linspace(0, 2 * np.pi, 33)
thick_true = source_sum(theta_full, g, cx, cy, two_screen_orders(cx, cy))
normal_orders = {n: a[0] for n, a in
                 two_screen_orders(np.zeros(1), np.zeros(1)).items()}
thick_hopkins = source_sum(theta_full, g, cx, cy, normal_orders)
error_thick = np.max(np.abs(thick_true - thick_hopkins))
assert error_thick > 0.01

# ---------- output ---------------------------------------------------------
print("General test, one-dimensional aberrated system (maxima and peak over nine image positions)")
print(f"Hopkins minus source sum, max, relative to peak: {error_1d:.1e}")
print(f"random phase samples: {n_random}")
print(f"random-phase average, max deviation / peak: {error_random:.4f}")
print(f"fixed equal phases, max deviation / peak: {error_fixed:.3f}")
print(f"T({fa},{fb}) from four intensities: {recovered:.5f}")
print(f"T({fa},{fb}) from its definition:   {direct:.5f}")
print("Worked example, equal lines and spaces")
print(f"wavelength: {wavelength:.0f} nm, NA: {na}, sigma: {sigma}")
print(f"pitch: {pitch:.0f} nm, clear width: {pitch / 2:.0f} nm")
print(f"grating frequency g: {g:.5f} NA/wavelength")
print(f"g^2 + sigma^2: {g**2 + sigma**2:.4f}, 3g - sigma: {3 * g - sigma:.4f}")
print(f"overlap area: {overlap:.5f}, source area: {np.pi * sigma**2:.5f} (NA/wavelength)^2")
print(f"tau = T(1,0) = T(1,1): {tau:.5f}")
print(f"T(1,-1): {2 * tau - 1:.5f}")
print(f"counted three-beam source fraction: {three_beam:.5f}")
print(f"counted two-beam fraction, one side: {two_beam:.5f}, 1-tau: {1 - tau:.5f}")
print("eigenvalues of T matrix:", " ".join(f"{e:.5f}" for e in eigenvalues))
print(f"constant term: {0.25 + 2 * tau / np.pi**2:.5f}")
print(f"cos(theta) coefficient: {2 * tau / np.pi:.5f}")
print(f"cos(2 theta) coefficient: {2 * (2 * tau - 1) / np.pi**2:.5f}")
print("x (nm), source sum, Hopkins, on-axis coherent (clear field = 1)")
for row in zip(x_nm, grating_abbe, grating_hopkins, coherent):
    print(f"{row[0]:5.0f}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.5f}")
print(f"largest difference of the two roads: {error_grating:.1e}")
print(f"image contrast: {contrast:.4f}")
print(f"cutoff pitch: {cutoff_pitch:.2f} nm")
print(f"modulation at g = {1 + sigma - 0.05:.2f}: {below:.5f}")
print(f"modulation at g = {1 + sigma + 0.02:.2f}: {above:.1e}")
print(f"two-screen mask at unit magnification, gap: {gap:.0f} nm")
print(f"two-screen peak intensity, true source sum: {thick_true.max():.4f}")
print(f"max error with normal-incidence spectrum: {error_thick:.4f}")
print("finished without a failed check")
```

It prints:

```
General test, one-dimensional aberrated system (maxima and peak over nine image positions)
Hopkins minus source sum, max, relative to peak: 8.2e-07
random phase samples: 40000
random-phase average, max deviation / peak: 0.0025
fixed equal phases, max deviation / peak: 1.492
T(0.3,-0.5) from four intensities: 0.71306+0.22646j
T(0.3,-0.5) from its definition:   0.71306+0.22646j
Worked example, equal lines and spaces
wavelength: 193 nm, NA: 0.85, sigma: 0.6
pitch: 320 nm, clear width: 160 nm
grating frequency g: 0.70956 NA/wavelength
g^2 + sigma^2: 0.8635, 3g - sigma: 1.5287
overlap area: 0.83707, source area: 1.13097 (NA/wavelength)^2
tau = T(1,0) = T(1,1): 0.74013
T(1,-1): 0.48026
counted three-beam source fraction: 0.48026
counted two-beam fraction, one side: 0.25987, 1-tau: 0.25987
eigenvalues of T matrix: 0.05771 0.25987 2.16268
constant term: 0.39998
cos(theta) coefficient: 0.47118
cos(2 theta) coefficient: 0.09732
x (nm), source sum, Hopkins, on-axis coherent (clear field = 1)
    0  0.96848  0.96848  1.29190
   40  0.73316  0.73316  0.90280
   80  0.30266  0.30266  0.25000
  120  0.06681  0.06681  0.00248
  160  0.02612  0.02612  0.01866
largest difference of the two roads: 3.1e-06
image contrast: 0.9475
cutoff pitch: 141.91 nm
modulation at g = 1.55: 0.01446
modulation at g = 1.62: 0.0e+00
two-screen mask at unit magnification, gap: 200 nm
two-screen peak intensity, true source sum: 0.4964
max error with normal-incidence spectrum: 0.0643
finished without a failed check
```
